# Valley splitting in silicon wells: the 2k₀ component of the confinement: test program

```python
# Valley splitting on the two-band chain (one orbital per atomic layer).
# Claim: to first order, and for low barriers, E_VS = 2|Delta|, where Delta is
# the 2*k0 Fourier component of the confining potential weighted by the squared
# envelope.  Consequences tested:
#   one sharp interface in a field:  E_VS = f / sin(theta0)
#   two sharp interfaces:            oscillation with the number of layers
#   graded or stepped interfaces:    reduction by a sum of phase factors
# Symbols: d layer spacing, theta0 = k0*d, u and v hoppings, t = hbar^2/(2 m d^2),
# f = e*field*d potential drop per layer, V0 barrier height.  Energies in eV.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.special import erfc
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh

a_nm = 0.543
k0_fraction = 0.82
mass_long, mass_trans = 0.92, 0.19
barrier = 0.150
field = 5.0e6
hbar2_m0 = const.hbar**2 / const.m_e / const.e * 1e18      # eV nm^2

d = a_nm / 4
theta0 = k0_fraction * 2 * np.pi / a_nm * d
sin0, cos0 = np.sin(theta0), np.cos(theta0)
t = hbar2_m0 / (2 * mass_long * d**2)
u = t / (4 * sin0**2)
v = -4 * u * cos0
onsite = 2 * u + 4 * u * cos0**2
f = field * d * 1e-9


def band(theta):
    return onsite + 2 * v * np.cos(theta) + 2 * u * np.cos(2 * theta)


def chain_splitting(V):
    """Direct diagonalization of the open chain."""
    n = len(V)
    H = np.diag(V + onsite)
    H += v * (np.eye(n, k=1) + np.eye(n, k=-1))
    H += u * (np.eye(n, k=2) + np.eye(n, k=-2))
    e = np.linalg.eigvalsh(H)
    return e[1] - e[0]


def half_band_splitting(V):
    """First-order coupling of the ground states of the two momentum halves."""
    size = len(V)
    assert size % 2 == 0
    k = (2 * np.arange(size // 2) + 1) * np.pi / size
    waves = np.exp(1j * np.outer(np.arange(size), k)) / np.sqrt(size)
    H = np.diag(band(k)) + waves.conj().T @ (V[:, None] * waves)
    phi = waves @ np.linalg.eigh(H)[1][:, 0]
    return 2 * abs(np.sum(V * phi.conj()**2))


def envelope(V):
    """Ground state of the effective-mass equation on the layers."""
    w, F = eigh_tridiagonal(V + 2 * t, -t * np.ones(len(V) - 1),
                            select='i', select_range=(0, 0))
    return F[:, 0]


def envelope_splitting(V, n):
    return 2 * abs(np.sum(V * envelope(V)**2 * np.exp(-2j * theta0 * n)))


def well_law(N, V0):
    """Amplitude and oscillating factor from matching at both interfaces."""
    lam = 0.0
    if np.isfinite(V0):
        lam = np.exp(1j * np.arccos(cos0 + 1j * np.sqrt(V0 / (4 * u))))
        if abs(lam) > 1:
            lam = 1 / lam
    z = np.exp(1j * theta0)
    phase = np.angle((z - lam) * (z - np.conj(lam)))
    slope = np.real(z / (z - lam) + z / (z - np.conj(lam)))
    L = N - 2 + 2 * slope
    return (16 * np.pi**2 * u * sin0 / L**3,
            abs(np.sin((N - 2) * theta0 + 2 * phase)))


print(f"lattice constant {a_nm:.3f} nm, layer spacing {d:.5f} nm")
print(f"k0 = {k0_fraction:.2f} (2 pi/a); theta0 = {theta0:.4f} rad")
print(f"masses: longitudinal {mass_long:.2f}, transverse {mass_trans:.2f} m0")
print(f"hoppings: v = {v:.4f} eV, u = {u:.4f} eV; t = {t:.4f} eV")
print(f"sin(theta0) = {sin0:.4f}, cos(theta0) = {cos0:.4f}")

# Band minimum and curvature, from the hopping sum.
grid = np.linspace(0, np.pi, 200001)
assert abs(grid[np.argmin(band(grid))] - theta0) < 3e-5
h = 1e-3
curvature = (band(theta0 + h) - 2 * band(theta0) + band(theta0 - h)) / h**2
assert abs(curvature / (2 * t) - 1) < 1e-4
print(f"band energy at k=0 above the minimum: {band(0.0):.3f} eV")

# Cause: ripples of two wavevectors in the same smooth parabolic well.
n_par = np.arange(-80, 81)
parabola = 4e-5 * n_par**2
W = 0.5e-3
smooth = chain_splitting(parabola)
resonant = chain_splitting(parabola + W * np.cos(2 * theta0 * n_par))
detuned = chain_splitting(parabola + W * np.cos(1.7 * theta0 * n_par))
assert smooth < 0.01 * W and detuned < 0.02 * W
assert abs(resonant / W - 1) < 0.03
print(f"parabolic well, no ripple: splitting {smooth*1e3:.2e} meV")
print(f"ripple {W*1e3:.2f} meV at 2 k0: splitting {resonant*1e3:.4f} meV")
print(f"same ripple at 1.7 k0: splitting {detuned*1e3:.2e} meV")

# One sharp interface in a field, for several barriers and fields.
n = np.arange(-40, 140)
sharp_profile = (n < 0).astype(float)
for scale in (0.5, 1.0):
    for V0 in (0.10, barrier, 0.50, 3.0):
        value = chain_splitting(scale * f * n + V0 * sharp_profile)
        assert abs(value / (scale * f / sin0) - 1) < 0.05
        if scale == 1.0:
            print(f"one interface, V0 {V0*1e3:.0f} meV: {value*1e3:.4f} meV")
V_sharp = f * n + barrier * sharp_profile
E_sharp = chain_splitting(V_sharp)
F = envelope(V_sharp)
edge_force = barrier * F[n == -1][0] * F[n == 0][0]
assert abs(edge_force / f - 1) < 0.02
print(f"field {field/1e6:.1f} MV/m: f = {f*1e3:.4f} meV per layer")
print(f"barrier times edge density: {edge_force*1e3:.4f} meV")
print(f"law f/sin(theta0): {f/sin0*1e3:.4f} meV")

# Two sharp interfaces: oscillation with the layer number.
law_error, first_error, hard_error = 0.0, 0.0, 0.0
print("square well, V0 150 meV: layers, width nm, chain, law, 1st order (meV)"
      .replace("150", f"{barrier*1e3:.0f}"))
for N in range(50, 65):
    V = np.concatenate([np.full(60, barrier), np.zeros(N),
                        np.full(60 + N % 2, barrier)])
    direct = chain_splitting(V)
    first = half_band_splitting(V)
    amp, osc = well_law(N, barrier)
    law_error = max(law_error, abs(direct - amp * osc) / amp)
    first_error = max(first_error, abs(direct - first) / amp)
    if 56 <= N <= 63:
        print(f"  {N} {N*d:.3f} {direct*1e3:.4f} {amp*osc*1e3:.4f} "
              f"{first*1e3:.4f}")
for N in range(60, 91):
    amp, osc = well_law(N, np.inf)
    hard_error = max(hard_error,
                     abs(chain_splitting(np.zeros(N)) - amp * osc) / amp)
assert law_error < 0.05 and hard_error < 0.05 and first_error < 0.10
print(f"oscillation period in width, pi/k0: {np.pi/theta0*d:.4f} nm")
print(f"largest error / amplitude: law {law_error:.4f}, "
      f"1st order {first_error:.4f}")
print(f"hard walls, largest error / amplitude: {hard_error:.4f}")


def graded_case(profile):
    V = f * n + barrier * profile
    drops = profile[:-1] - profile[1:]
    bare = abs(np.sum(drops * np.exp(-2j * theta0 * n[:-1])))
    return (chain_splitting(V) / E_sharp, half_band_splitting(V) / E_sharp,
            envelope_splitting(V, n) / E_sharp, bare)


# Linear grading in M equal potential drops.
print("linear grading, splitting / sharp: M, chain, half-band, envelope, bare")
for M in range(1, 7):
    direct, first, env, bare = graded_case(np.clip(M - 1 - n, 0, M) / M)
    assert abs(direct - first) < 0.05
    assert abs(direct - env) < 0.15
    assert abs(bare - abs(np.sin(M * theta0) / (M * sin0))) < 1e-10
    print(f"  {M} {direct:.4f} {first:.4f} {env:.4f} {bare:.4f}")

# Error-function grading of standard width sigma (in layers).
print("error-function grading: sigma nm, chain, half-band, bare (/ sharp)")
previous = 1.0
for sigma in (0.5, 1.0, 1.5, 2.0):
    profile = 0.5 * erfc((n + 0.5) / (np.sqrt(2) * sigma))
    direct, first, env, bare = graded_case(profile)
    assert direct < previous and abs(direct - first) < 0.05
    previous = direct
    print(f"  {sigma*d:.4f} {direct:.3e} {first:.3e} {bare:.3e}")
assert previous < 0.01

# Lateral steps: two-dimensional model, chain times lateral grid.
hw = 0.004
dx = 2.0
x = (np.arange(-15, 15) + 0.5) * dx
length2 = hbar2_m0 / (mass_trans * hw)
tx = hbar2_m0 / (2 * mass_trans * dx**2)
U = 0.5 * hw * x**2 / length2
nz = np.arange(-30, 100)
size_z, size_x = len(nz), len(x)
Tz = diags([u, v, onsite, v, u], [-2, -1, 0, 1, 2], shape=(size_z, size_z))
Tx = diags([-tx, 2 * tx, -tx], [-1, 0, 1], shape=(size_x, size_x))
kinetic = kron(identity(size_x), Tz) + kron(Tx, identity(size_z))
print(f"dot: lateral quantum {hw*1e3:.1f} meV, "
      f"density width {np.sqrt(length2/2):.2f} nm")
print("steps in the dot: splitting meV, ratio to sharp, phase-sum ratio")
cases = [("flat", np.zeros(size_x)),
         ("one step at 0 nm", (x > 0).astype(float)),
         ("one step at 6 nm", (x > 6).astype(float)),
         ("step every 16 nm", np.floor(x / 16)),
         ("step every 8 nm", np.floor(x / 8))]
for name, height in cases:
    potential = (U[:, None] + f * nz[None, :]
                 + barrier * (nz[None, :] < height[:, None]))
    H = (kinetic + diags(potential.ravel())).tocsc()
    e = np.sort(eigsh(H, k=3, sigma=0, which='LM',
                      v0=np.ones(H.shape[0]) + 0.1 * np.cos(
                          np.arange(H.shape[0])),
                      return_eigenvectors=False))
    split = e[1] - e[0]
    lateral = eigh_tridiagonal(2 * tx + U + f * height,
                               -tx * np.ones(size_x - 1))[1][:, 0]
    predicted = abs(np.sum(lateral**2 * np.exp(-2j * theta0 * height)))
    assert abs(split / E_sharp - predicted) < 0.05
    print(f"  {name}: {split*1e3:.4f} {split/E_sharp:.4f} {predicted:.4f}")

print("verified")
```

It prints:

```
lattice constant 0.543 nm, layer spacing 0.13575 nm
k0 = 0.82 (2 pi/a); theta0 = 1.2881 rad
masses: longitudinal 0.92, transverse 0.19 m0
hoppings: v = -0.6799 eV, u = 0.6092 eV; t = 2.2473 eV
sin(theta0) = 0.9603, cos(theta0) = 0.2790
band energy at k=0 above the minimum: 1.267 eV
parabolic well, no ripple: splitting 1.78e-11 meV
ripple 0.50 meV at 2 k0: splitting 0.4999 meV
same ripple at 1.7 k0: splitting 9.68e-05 meV
one interface, V0 100 meV: 0.7071 meV
one interface, V0 150 meV: 0.7072 meV
one interface, V0 500 meV: 0.7072 meV
one interface, V0 3000 meV: 0.7072 meV
field 5.0 MV/m: f = 0.6787 meV per layer
barrier times edge density: 0.6778 meV
law f/sin(theta0): 0.7068 meV
square well, V0 150 meV: layers, width nm, chain, law, 1st order (meV)
  56 7.602 0.0994 0.0941 0.0981
  57 7.738 0.2817 0.2860 0.2782
  58 7.874 0.2408 0.2382 0.2377
  59 8.009 0.1289 0.1341 0.1272
  60 8.145 0.2891 0.2894 0.2852
  61 8.281 0.0362 0.0318 0.0356
  62 8.417 0.2457 0.2483 0.2425
  63 8.552 0.1646 0.1620 0.1624
oscillation period in width, pi/k0: 0.3311 nm
largest error / amplitude: law 0.0186, 1st order 0.0134
hard walls, largest error / amplitude: 0.0218
linear grading, splitting / sharp: M, chain, half-band, envelope, bare
  1 1.0000 0.9835 0.9681 1.0000
  2 0.3585 0.3572 0.3519 0.2790
  3 0.3024 0.3021 0.2962 0.2296
  4 0.2892 0.2890 0.2848 0.2356
  5 0.2038 0.2037 0.2007 0.0326
  6 0.2271 0.2270 0.2238 0.1722
error-function grading: sigma nm, chain, half-band, bare (/ sharp)
  0.0679 3.920e-01 3.902e-01 4.182e-01
  0.1358 3.494e-02 3.489e-02 2.754e-02
  0.2036 1.784e-03 1.783e-03 4.268e-04
  0.2715 8.059e-05 8.050e-05 1.283e-06
dot: lateral quantum 4.0 meV, density width 7.08 nm
steps in the dot: splitting meV, ratio to sharp, phase-sum ratio
  flat: 0.7072 1.0000 1.0000
  one step at 0 nm: 0.2045 0.2892 0.3014
  one step at 6 nm: 0.4797 0.6783 0.6988
  step every 16 nm: 0.1890 0.2673 0.2774
  step every 8 nm: 0.0410 0.0579 0.0579
verified
```
